# Appendix: Thermalisation length and the Keller–Simmons pressure–distance law

## 1. Premises and conventions

A sputtering target occupies the plane $x=0$ and a substrate the parallel plane $x=d$. The lateral extent of both plates is taken as infinite, so that the depth $x$ is the one coordinate needed for the balance of atoms. The gas between them is ideal, with pressure $p$, temperature $T$ and number density $n_g=p/(k_BT)$.

The derivation rests on the following premises.

1. Sputtered atoms of mass $m_1$ leave the target along its normal with energy $E_0$. They collide with gas molecules of mass $m_2<m_1$ and not with each other.
2. During slowing, the molecules are treated as being at rest. Each collision is an elastic collision of smooth hard spheres without internal degrees of freedom, whose centres are a distance $a$ apart at contact.
3. Slowing ends at a chosen energy $E_{th}<E_0$. The collision count that represents this end is defined in Section 3.
4. The depth $X\ge 0$ at which an atom becomes thermalised has a constant rate of occurrence per unit depth, $1/L$. The length $L$ is set equal to the mean forward displacement of the slowing atom in an unbounded gas.
5. A thermalised atom diffuses with a constant coefficient $D$ and without drift. Both plates absorb every atom that reaches them.

The mass ratio is $A=m_2/m_1$, so $0<A<1$. Angle brackets denote averages over collision histories, and $\ln$ is the natural logarithm. The word "unthermalised" refers to an atom that has not yet reached the end of slowing, whether or not it has collided.

## 2. Energy loss in one collision

Let $b$ be the impact parameter and $\omega$ the angle between the relative velocity and the line of centres at contact. Geometry gives $b=a\sin\omega$. Contact between smooth spheres reverses the component of relative velocity along the line of centres and preserves the other component. The relative velocity therefore turns through $\chi=\pi-2\omega$, and

$$
\cos\chi=-\cos(2\omega)=2\sin^2\omega-1=\frac{2b^2}{a^2}-1 .
\tag{1}
$$

Equal areas of the collision disc are equally likely to be struck. Since the area inside radius $b$ is $\pi b^2$, the variable $b^2$ is uniformly distributed between 0 and $a^2$. By (1), $z=\cos\chi$ is then uniformly distributed between $-1$ and 1.

Before the collision the atom has speed $v$ in the laboratory. The centre of mass moves at $v/(1+A)$, and the atom moves relative to it at $Av/(1+A)$. The second speed is unchanged by an elastic collision. The component of the final atomic velocity along the initial direction, and the square of the final speed, are therefore

$$
v'_\parallel=v\,\frac{1+Az}{1+A},\qquad
v'^2=v^2\,\frac{1+A^2+2Az}{(1+A)^2}.
\tag{2}
$$

The ratio of final to initial energy follows from the second expression:

$$
\frac{E'}{E}=1-\frac{\gamma}{2}(1-z),\qquad
\gamma=\frac{4A}{(1+A)^2}=\frac{4m_1m_2}{(m_1+m_2)^2}.
\tag{3}
$$

This relation is linear in $z$. Hence $u=E'/E$ is uniformly distributed on the interval from $1-\gamma$ to 1, with probability density $1/\gamma$. The largest fractional energy loss is $\gamma$, reached in a head-on collision with $z=-1$.

## 3. Mean logarithmic decrement and collision count

Successive energy ratios multiply, so their logarithms add. The mean logarithmic decrement per collision is

$$
\xi=\left\langle\ln\frac{E}{E'}\right\rangle
=-\frac1\gamma\int_{1-\gamma}^{1}\ln u\,du .
$$

An antiderivative of $\ln u$ is $u\ln u-u$. Inserting the limits gives

$$
\xi=-\frac1\gamma\Big[-1-(1-\gamma)\ln(1-\gamma)+(1-\gamma)\Big]
=1+\frac{1-\gamma}{\gamma}\ln(1-\gamma).
\tag{4}
$$

The distribution of $u$ does not depend on $E$. Therefore, after $k$ collisions,

$$
\langle\ln E_k\rangle=\ln E_0-k\xi .
$$

Setting the right-hand side equal to $\ln E_{th}$ gives the collision count

$$
n=\frac{\ln(E_0/E_{th})}{\xi}.
\tag{5}
$$

Collisions come in whole numbers. The end of slowing is assigned to collision number

$$
N=\lceil n\rceil ,
\tag{6}
$$

the smallest integer not below $n$. This is the first collision after which the mean logarithmic energy is no greater than $\ln E_{th}$.

The count $n$ must be distinguished from the mean number $\langle M\rangle$ of collisions after which individual atoms first have $E\le E_{th}$. Write $\Lambda=\ln(E_0/E_{th})$ and let $S_M$ be the sum of the logarithmic decrements up to that first passage. The decrements are independent, identically distributed and bounded, and their mean is positive. The first-passage count therefore has a finite mean, and Wald's identity gives $\langle S_M\rangle=\xi\langle M\rangle$. Before the last collision the sum was below $\Lambda$, and one collision adds at most $-\ln(1-\gamma)$. Consequently,

$$
n\le\langle M\rangle\le n+\frac{-\ln(1-\gamma)}{\xi}.
\tag{7}
$$

Equation (5) is thus a lower bound on the mean first-passage count. The model below uses $N$ as defined by (6).

## 4. Persistence of direction

Energy loss alone does not fix the depth reached, because collisions also deflect the atom. Let $\theta$ be the deflection in the laboratory. Dividing $v'_\parallel$ by $v'$ in (2) gives

$$
\cos\theta=\frac{1+Az}{\sqrt{1+A^2+2Az}} .
$$

Its average over uniformly distributed $z$ is

$$
\mu=\langle\cos\theta\rangle
=\frac12\int_{-1}^{1}\frac{1+Az}{\sqrt{1+A^2+2Az}}\,dz .
$$

Substitute $s=\sqrt{1+A^2+2Az}$. Then $dz=s\,ds/A$ and $1+Az=(s^2+1-A^2)/2$. Since $A<1$, the limits are $1-A$ and $1+A$, and

$$
\mu=\frac{1}{4A}\int_{1-A}^{1+A}(s^2+1-A^2)\,ds
=\frac{1}{4A}\left[\frac{s^3}{3}+(1-A^2)s\right]_{1-A}^{1+A}
=1-\frac{A^2}{3}.
\tag{8}
$$

Since $0<A<1$, the mean cosine $\mu$ is positive and below 1. The average atom keeps a forward component of direction after a collision.

Let $\Theta_k$ be the angle between the direction after $k$ collisions and the target normal. With $\varphi$ the azimuth of the next deflection about the current direction, spherical trigonometry gives

$$
\cos\Theta_{k+1}=\cos\Theta_k\cos\theta+\sin\Theta_k\sin\theta\cos\varphi .
$$

The orientation of the impact parameter around the current direction is uniformly distributed, so the term with $\cos\varphi$ averages to zero. The new deflection $\theta$ is independent of the earlier history, because the distribution of $z$ is the same at every energy. With $\Theta_0=0$, repeated averaging yields

$$
\langle\cos\Theta_k\rangle=\mu^k .
\tag{9}
$$

## 5. Thermalisation length

An atom meets a molecule when their centres approach within $a$. The cross-section is $\sigma=\pi a^2$. For randomly placed molecules at rest, the collision probability in a path element $ds$ is $n_g\sigma\,ds$. The probability of a free flight longer than $s$ is therefore $\exp(-n_g\sigma s)$, and the mean free path is

$$
\lambda=\int_0^\infty e^{-n_g\sigma s}\,ds
=\frac{1}{n_g\sigma}
=\frac{k_BT}{p\,\pi a^2}.
\tag{10}
$$

Collision number $N$ takes place at the end of $N$ free flights. The first flight follows the target normal; the flight after $k$ collisions has mean direction cosine $\mu^k$. Flight lengths are independent of the directions, since $\sigma$ is independent of energy. Summing the mean forward displacements gives

$$
L=\lambda\sum_{k=0}^{N-1}\mu^k
=\lambda\,\frac{1-\mu^N}{1-\mu}.
\tag{11}
$$

Each term of the sum is at most 1, so $L\le N\lambda$. The total path length has mean $N\lambda$; deflection makes the forward displacement shorter when $N>1$.

Neither $\mu$ nor $N$ contains the pressure. At fixed $T$, $E_0$, $E_{th}$, $a$ and masses, (10) and (11) therefore give

$$
L=\frac{p_0d_0}{p},\qquad
p_0d_0=\frac{k_BT}{\pi a^2}\,\frac{1-\mu^N}{1-\mu}.
\tag{12}
$$

The product $p_0d_0$ is the characteristic pressure–distance product of the model. It is a single parameter: choosing a reference pressure $p_0$ determines the corresponding reference distance $d_0$.

## 6. Diffusion after thermalisation

Suppose that thermalised atoms are released in the plane $x=x'$ at a steady rate $S$ per unit area. Away from this plane, the steady diffusion equation is $D\,d^2c/dx^2=0$, so the concentration $c$ is linear on either side. It vanishes at the absorbing plates and has a common value $c_m$ at $x'$. The fluxes towards target and substrate have magnitudes

$$
J_t=\frac{Dc_m}{x'},\qquad J_s=\frac{Dc_m}{d-x'} .
$$

Conservation requires $J_t+J_s=S$. The fraction of the released atoms that reaches the substrate is therefore

$$
P(x')=\frac{J_s}{J_t+J_s}
=\frac{1/(d-x')}{1/x'+1/(d-x')}
=\frac{x'}{d}.
\tag{13}
$$

The diffusion coefficient cancels. It affects the concentration required to carry a given flux, but not the division of that flux between the plates.

## 7. The pressure–distance law

By premise 4, the probability $Q(x)$ that an atom remains unthermalised up to depth $x$ obeys $dQ/dx=-Q/L$ with $Q(0)=1$. Hence $Q=e^{-x/L}$. The probability density of the thermalisation depth is $-dQ/dx=e^{-x/L}/L$, whose mean is $L$.

An atom contributes to the substrate flux in one of two ways. If it thermalises at $x<d$, it arrives by diffusion with probability $x/d$. If it is still unthermalised at $x=d$, it strikes the substrate directly. The total fraction is

$$
f=\int_0^d\frac{x}{d}\,\frac{e^{-x/L}}{L}\,dx+e^{-d/L}.
\tag{14}
$$

Integration by parts evaluates the diffusive contribution:

$$
f_{dif}=\left[-\frac{x}{d}e^{-x/L}\right]_0^d
+\frac1d\int_0^d e^{-x/L}\,dx
=-e^{-d/L}+\frac Ld\left(1-e^{-d/L}\right).
\tag{15}
$$

The unthermalised contribution $f_{un}=e^{-d/L}$ cancels the first term on the right. The sum is

$$
f=\frac Ld\left(1-e^{-d/L}\right).
\tag{16}
$$

Inserting (12) gives the Keller–Simmons law,

$$
\boxed{\,f=\frac{p_0d_0}{pd}\left[1-\exp\left(-\frac{pd}{p_0d_0}\right)\right]\,}.
\tag{17}
$$

If the target emits a flux $J_0$, the substrate receives $J_0f$. The remaining flux $J_0(1-f)$ returns to the target by diffusion.

Pressure and distance enter (17) through their product. With $q=pd/(p_0d_0)=d/L$, the law can also be written as

$$
f=\int_0^1e^{-qs}\,ds .
$$

The integrand decreases with $q$ for every $s>0$, so $f$ decreases as either pressure or distance increases. For $q\to0$ the fraction tends to 1. For $q\to\infty$ the product $qf=1-e^{-q}$ tends to 1, which gives the asymptotic law $f\sim p_0d_0/(pd)$.

The same limit justifies identifying $L$ with a mean depth. For any distribution of nonnegative thermalisation depths $X$, the arrival probability is $\min(X,d)/d$, and therefore

$$
f=\frac{\langle\min(X,d)\rangle}{d}
=\frac1d\int_0^d Q(x)\,dx .
\tag{18}
$$

When $\langle X\rangle$ is finite, the integral tends to $\langle X\rangle$ as $d\to\infty$. The leading behaviour at large distance thus depends on the mean of the distribution. The exponential form of $Q$ fixes the transition between the two limits.

## 8. Numerical illustration: titanium in nitrogen

The illustration treats titanium atoms and nitrogen molecules as smooth hard spheres. The inputs are as follows.

| Quantity | Value | Status |
|---|---:|---|
| Mass of Ti, $m_1$ | 47.867 amu | given |
| Mass of a nitrogen molecule, $m_2$ | 28.014 amu | given |
| Pressure, $p$ | 1 Pa | given |
| Gas temperature, $T$ | 300 K | given |
| Plate separation, $d$ | 100 mm | given |
| Initial energy, $E_0$ | 10 eV | assumed |
| End of slowing, $E_{th}$ | 0.1 eV | assumed |
| Contact distance, $a$ | 0.35 nm | assumed |

The assumed $E_{th}$ lies above the mean translational energy of a gas molecule, $\frac{3}{2}k_BT$, which is 0.0388 eV.

**Energy loss.** The mass ratio is $A=$ 0.585, which satisfies $A<1$. Equations (3) and (4) give $\gamma=$ 0.932 and $\xi=$ 0.803. From (5), $n=$ 5.74, and (6) assigns the end of slowing to collision $N=$ 6.

**Length.** Equation (8) gives a mean deflection cosine $\mu=$ 0.886. The cross-section is 0.385 $\mathrm{nm}^2$, and (10) gives a mean free path $\lambda=$ 10.8 mm. With (11), the thermalisation length is

$L=$ 48.7 mm.

The characteristic product is $p_0d_0=$ 48.7 Pa mm.

**Arrival at the substrate.** The reduced distance is $q=d/L=$ 2.05. The unthermalised contribution is $f_{un}=$ 0.128, and the diffusive contribution from (15) is $f_{dif}=$ 0.296. Their sum, in agreement with (17), is

$f=$ **0.425**.

In this model, 42.5 percent of the emitted atoms reach the substrate and 57.5 percent return to the target. Diffusion supplies the larger part of the substrate flux. These values belong to the hard-sphere model with the assumed energies and contact distance.